# Core-cutoff sensitivity of the critical thickness at large misfit: a numerical check

```python
"""Sensitivity of the equilibrium critical thickness to the core cutoff.

Result under test: if h = L ln(h/rho), then at fixed misfit
    S = d ln h / d ln r0 = -1 / (ln(h/rho) - 1)   (upper branch, h > e rho),
which diverges at h = e rho, where the misfit reaches f_max.

Symbols: h film thickness, f misfit, b Burgers vector (edge, in the interface),
nu Poisson ratio, mu shear modulus (cancels), r0 core cutoff,
rho = r0 sqrt(e)/2 effective cutoff from the cut work alone,
L = b / (8 pi (1+nu) f),
Lam(h/r0) work on the cut in units of mu b^2 / (4 pi (1-nu)).
Lengths are in nm. y is the depth below the free surface.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

b, nu, mu, r0_ref = 0.4, 0.3, 50.0, 0.1
line_factor = mu * b**2 / (4 * np.pi * (1 - nu))
D = mu * b / (2 * np.pi * (1 - nu))

# Half-space stress field, lengths in units of h and stress in units of D/h.
x, y = sp.symbols("x y", real=True)
r1sq, r2sq = x**2 + (y - 1)**2, x**2 + (y + 1)**2
chi = -((y - 1) * (sp.log(r1sq) - sp.log(r2sq)) / 2 - 2 * y * (y + 1) / r2sq)
s_xx, s_yy, s_xy = sp.diff(chi, y, 2), sp.diff(chi, x, 2), -sp.diff(chi, x, y)
trace = sp.cancel(sp.together(s_xx + s_yy))
assert sp.cancel(sp.together(sp.diff(trace, x, 2) + sp.diff(trace, y, 2))) == 0
assert sp.cancel(sp.together(s_yy.subs(y, 0))) == 0
assert sp.cancel(sp.together(s_xy.subs(y, 0))) == 0

# Burgers vector from the strain field by a closed circuit around the core.
e_xx = ((1 - nu) * s_xx - nu * s_yy) / (2 * mu)
e_yy = ((1 - nu) * s_yy - nu * s_xx) / (2 * mu)
e_xy = s_xy / (2 * mu)
rot_x = sp.diff(e_xy, x) - sp.diff(e_xx, y)
rot_y = sp.diff(e_yy, x) - sp.diff(e_xy, y)
fields = sp.lambdify((x, y), [e_xx, e_yy, e_xy, rot_x, rot_y], "numpy")
angle = np.linspace(0, 2 * np.pi, 400, endpoint=False)
px, py = 0.5 * np.cos(angle), 1 + 0.5 * np.sin(angle)
dx, dy = -0.5 * np.sin(angle), 0.5 * np.cos(angle)
exx, eyy, exy, rx, ry = fields(px, py)
d_rot = rx * dx + ry * dy
circuit = 2 * np.pi * D
rotation_jump = circuit * np.mean(d_rot)
burgers_x = circuit * np.mean(exx * dx + exy * dy + py * d_rot)
burgers_y = circuit * np.mean(exy * dx + eyy * dy - px * d_rot)
assert abs(rotation_jump) < 1e-9 and abs(burgers_y) < 1e-9
assert abs(abs(burgers_x) - b) < 1e-8

# Misfit work: dislocation stress integrated against the film's misfit strain.
sxx_num = sp.lambdify((x, y), s_xx, "numpy")
syy_num = sp.lambdify((x, y), s_yy, "numpy")


def across(stress, depth):
    return 2 * quad(lambda t: stress(t, depth), 0, np.inf, limit=200)[0]


stress_modulus = 2 * mu * (1 + nu) / (1 - nu)
for depth in (0.2, 0.5, 0.8):
    layer = D * ((1 + nu) * across(sxx_num, depth) + nu * across(syy_num, depth))
    assert abs(layer / (stress_modulus * b) - 1) < 1e-6
    assert abs(across(syy_num, depth)) < 1e-6
assert abs(across(sxx_num, 1.5)) < 1e-6     # nothing from the substrate


# Work on the cut, one part of the dislocation energy: quadrature and closed form.
def lam_quad(z):
    return quad(lambda t: sxx_num(0.0, 1 - np.exp(-t)) * np.exp(-t),
                0, np.log(z), epsabs=1e-11, epsrel=1e-11, limit=200)[0]


def lam_closed(z):
    w = 2 * z - 1
    return np.log(w) - 2 * z / w + 2 * z**2 / w**2


for z in (1.5, 3.0, 20.0, 500.0):
    assert abs(lam_quad(z) - lam_closed(z)) < 1e-8
assert abs(lam_quad(5000.0) - (np.log(10000.0) - 0.5)) < 1e-3


# Critical thickness from the energy balance with the logarithmic energy.
def rho_of(r0):
    return r0 * np.exp(0.5) / 2


def length_L(f):
    return b / (8 * np.pi * (1 + nu) * f)


def f_max(r0):
    return b / (8 * np.pi * (1 + nu) * np.e * rho_of(r0))


def energy_log(h, f, r0):
    return line_factor * np.log(h / rho_of(r0)) - stress_modulus * f * b * h


def h_log(f, r0):
    low = np.e * rho_of(r0)
    if energy_log(low, f, r0) <= 0:
        return np.nan
    return brentq(energy_log, low, 1e4, args=(f, r0), xtol=1e-14, rtol=1e-14)


def log_slope(func, value, step=1e-4):
    up, down = func(value * np.exp(step)), func(value * np.exp(-step))
    return (np.log(up) - np.log(down)) / (2 * step)


def S_formula(h, r0):
    return -1 / (np.log(h / rho_of(r0)) - 1)


misfits = (0.005, 0.01, 0.02, 0.03, 0.04, 0.05)
for f in misfits:
    h = h_log(f, r0_ref)
    S = S_formula(h, r0_ref)
    L = length_L(f)
    h_lambert = -L * lambertw(-rho_of(r0_ref) / L, -1).real
    assert abs(h_lambert / h - 1) < 1e-9
    assert abs(log_slope(lambda r: h_log(f, r), r0_ref) - S) < 1e-5
    assert abs(log_slope(lambda g: h_log(g, r0_ref), f) - (S - 1)) < 1e-5

# Fold: largest misfit with a solution, found by direct maximization.
rho = rho_of(r0_ref)
fold = minimize_scalar(
    lambda h: -line_factor * np.log(h / rho) / (stress_modulus * b * h),
    bounds=(rho, 20 * rho), method="bounded", options={"xatol": 1e-10})
fm = f_max(r0_ref)
assert abs(-fold.fun / fm - 1) < 1e-9
assert abs(fold.x / (np.e * rho) - 1) < 1e-5
h_grid = rho * np.geomspace(1.0001, 1e4, 20001)
assert np.max(energy_log(h_grid, 1.01 * fm, r0_ref)) < 0
assert np.max(energy_log(h_grid, 0.99 * fm, r0_ref)) > 0
gap = 1e-5
S_near = log_slope(lambda r: h_log(fm * (1 - gap), r), r0_ref, 1e-8)
assert abs(S_near * np.sqrt(2 * gap) + 1) < 0.01   # leading order in the gap

# Misfit at which a relative cutoff error passes unreduced into h.
f_unit = 2 / np.e * fm
assert abs(log_slope(lambda r: h_log(f_unit, r), r0_ref) + 1) < 1e-5
h_unit = h_log(f_unit, r0_ref)
assert abs(h_unit / (np.e**2 * rho) - 1) < 1e-9

# Cause: only the product of misfit and cutoff matters for S.
S_low = log_slope(lambda r: h_log(0.01, r), r0_ref)
S_high = log_slope(lambda r: h_log(0.04, r), r0_ref)
S_same = log_slope(lambda r: h_log(0.04, r), r0_ref / 4)
assert abs(S_same - S_low) < 1e-6 and abs(S_high) > 2 * abs(S_low)

# Cut work alone, with its terms in r0/h. This is not a better energy than the
# logarithm: the work on the core tube, left out here, has a constant part, which
# only rescales rho, and a part that nearly cancels the -r0/(2h) term. At fixed
# rho the second part brings the fold back almost to its logarithmic value.
full = minimize_scalar(lambda z: -lam_closed(z) / z, bounds=(1.5, 10),
                       method="bounded", options={"xatol": 1e-10})
z_fold_full = full.x
fm_full = -full.fun * b / (8 * np.pi * (1 + nu) * r0_ref)


def h_full(f, r0):
    def balance(h):
        return line_factor * lam_quad(h / r0) - stress_modulus * f * b * h
    low = z_fold_full * r0
    if balance(low) <= 0:
        return np.nan
    return brentq(balance, low, 1000.0, xtol=1e-13, rtol=1e-13)


full_rows = []
for f in (0.01, 0.02, 0.04):
    h = h_full(f, r0_ref)
    z = h / r0_ref
    s = (lam_closed(z * 1.00001) - lam_closed(z / 1.00001)) / (2 * np.log(1.00001))
    S_general = -s / (lam_closed(z) - s)
    S_direct = log_slope(lambda r: h_full(f, r), r0_ref, 1e-3)
    assert abs(S_direct / S_general - 1) < 1e-3
    full_rows.append((f, h, S_general))
S_thick = log_slope(lambda r: h_full(0.001, r), r0_ref, 1e-3)
assert abs(S_thick / S_formula(h_log(0.001, r0_ref), r0_ref) - 1) < 0.01
assert np.isnan(h_full(1.01 * fm_full, r0_ref))


def show(value):
    return "none" if np.isnan(value) else f"{value:.3f}"


print(f"Burgers vector b = {b:.3f} nm, Poisson ratio = {nu:.2f}")
print(f"cutoff r0 = {r0_ref:.3f} nm, effective cutoff rho = {rho:.4f} nm")
print(f"rho/r0 = {rho / r0_ref:.4f}")
print("Logarithmic energy: f (%), L (nm), h (nm), h/rho, S")
for f in misfits:
    h = h_log(f, r0_ref)
    print(f"  {100*f:.1f}  {length_L(f):.4f}  {h:.3f}  {h/rho:.2f}"
          f"  {S_formula(h, r0_ref):.3f}")
print("Changed cutoff: f (%), h (nm) for r0/2, r0, 1.25 r0")
for f in misfits:
    values = [show(h_log(f, r0_ref * q)) for q in (0.5, 1.0, 1.25)]
    print(f"  {100*f:.1f}  " + "  ".join(values))
print(f"fold: f_max = {100*fm:.3f} %, h = e rho = {np.e*rho:.4f} nm")
print(f"f_max for r0/2 = {100*f_max(r0_ref/2):.3f} %")
print(f"f_max for 1.25 r0 = {100*f_max(1.25*r0_ref):.3f} %")
print(f"|S| = 1 at f = {100*f_unit:.3f} %, h = {h_unit:.4f} nm")
print(f"S at f = 1 %, r0 = {r0_ref:.3f} nm: {S_low:.3f}")
print(f"S at f = 4 %, r0 = {r0_ref:.3f} nm: {S_high:.3f}")
print(f"S at f = 4 %, r0 = {r0_ref/4:.3f} nm: {S_same:.3f}")
print(f"h at f = 4 %, r0 = {r0_ref/4:.3f} nm: {h_log(0.04, r0_ref/4):.3f} nm")
print("Cut work without tube work: f (%), h (nm), S")
for f, h, S in full_rows:
    print(f"  {100*f:.1f}  {h:.3f}  {S:.3f}")
print(f"cut work without tube work, fold: f_max = {100*fm_full:.3f} %,"
      f" h = {z_fold_full*r0_ref:.4f} nm")
z_log_fold = np.e * rho / r0_ref
print(f"at h = e rho: cut work alone Lam = {lam_closed(z_log_fold):.3f},"
      f" logarithm = {np.log(z_log_fold*r0_ref/rho):.3f}")
print("success")
```

It prints:

```
Burgers vector b = 0.400 nm, Poisson ratio = 0.30
cutoff r0 = 0.100 nm, effective cutoff rho = 0.0824 nm
rho/r0 = 0.8244
Logarithmic energy: f (%), L (nm), h (nm), h/rho, S
  0.5  2.4485  12.245  148.54  -0.250
  1.0  1.2243  5.034  61.07  -0.321
  2.0  0.6121  1.930  23.42  -0.464
  3.0  0.4081  1.031  12.51  -0.655
  4.0  0.3061  0.615  7.46  -0.990
  5.0  0.2449  0.363  4.40  -2.074
Changed cutoff: f (%), h (nm) for r0/2, r0, 1.25 r0
  0.5  14.326  12.245  11.557
  1.0  6.122  5.034  4.669
  2.0  2.517  1.930  1.725
  3.0  1.454  1.031  0.871
  4.0  0.965  0.615  0.454
  5.0  0.690  0.363  none
fold: f_max = 5.463 %, h = e rho = 0.2241 nm
f_max for r0/2 = 10.927 %
f_max for 1.25 r0 = 4.371 %
|S| = 1 at f = 4.020 %, h = 0.6091 nm
S at f = 1 %, r0 = 0.100 nm: -0.321
S at f = 4 %, r0 = 0.100 nm: -0.990
S at f = 4 %, r0 = 0.025 nm: -0.321
h at f = 4 %, r0 = 0.025 nm: 1.259 nm
Cut work without tube work: f (%), h (nm), S
  1.0  5.018  -0.327
  2.0  1.907  -0.491
  4.0  0.558  -1.478
cut work without tube work, fold: f_max = 4.610 %, h = 0.3054 nm
at h = e rho: cut work alone Lam = 0.789, logarithm = 1.000
success
```
